# Parabolic silicide growth with a log-log slope below one half

Six palladium films on silicon are annealed at 523 K for times between 60 s and 1920 s. In a model of this experiment the silicide thickness grows from 26.5 nm to 100.0 nm, and a straight line through the logarithm of thickness against the logarithm of time has slope 0.388, with \(R^2=0.990\). Yet every one of the six thicknesses was calculated from a parabolic growth law with one constant rate coefficient. Where has the exponent one half gone?

## The belief and its appeal

The belief is this: diffusion-limited growth follows \(x\propto t^{1/2}\), so a log-log plot of thickness \(x\) against time \(t\) must have slope 1/2, and a clearly smaller slope rules out parabolic growth.

For a layer that starts from zero thickness at \(t=0\), with a constant rate coefficient, the argument is sound. If \(x^2=Kt\), then \(\ln x=\tfrac12\ln K+\tfrac12\ln t\), and the slope is 1/2 at every time. The log-log plot is also attractive because it seems to deliver the exponent without any prior choice of model, and an \(R^2\) of 0.990 seems to confirm that a power law describes the data.

The weak point is the starting condition. A silicide layer may already exist when the clock starts, from reaction during deposition, from an earlier anneal or from heating to the anneal temperature. The state at \(t=0\) has no place on a logarithmic time axis, so the plot reveals that layer directly only if some anneals are short enough to leave the thickness almost unchanged.

## The growth law with an initial layer

Consider one planar silicide phase between metal and silicon. Let \(x\) be its total thickness and \(t\) the time at constant temperature. Mobile atoms cross the silicide and react at the far interface. Let \(D\) be their diffusion coefficient, \(\Delta c\) the fixed difference in their concentration across the layer, and \(\Omega\) the volume of silicide formed per delivered atom. Assume for now that the interface reactions are fast and that few mobile atoms are stored in the layer. The concentration profile is then nearly linear, and the flux has magnitude

\[
J=\frac{D\,\Delta c}{x}.
\]

Each atom adds a volume \(\Omega\), so the thickness grows at the rate

\[
\frac{dx}{dt}=\Omega J=\frac{\Omega D\,\Delta c}{x}=\frac{K}{2x},
\qquad K=2\Omega D\,\Delta c .
\]

The factor 2 is put into \(K\) so that it disappears on integration. This differential equation is the physical content of parabolic growth: the rate is inversely proportional to the thickness already present. It says nothing about the thickness at \(t=0\).

Multiply by \(2x\). Since \(2x\,dx/dt=d(x^2)/dt\),

\[
\frac{d(x^2)}{dt}=K .
\]

With \(x=x_0\) at \(t=0\), and with the initial layer having the same transport properties as the silicide formed later, integration gives

\[
x^2=x_0^2+Kt=K(t+t_0),\qquad t_0=\frac{x_0^2}{K}.
\]

The time \(t_0\) is how long the initial layer would have taken to grow from nothing at the anneal temperature. The curve is an ordinary parabola whose clock was started late by \(t_0\).

## The local slope

The local log-log slope is

\[
n=\frac{d\ln x}{d\ln t}=\frac{t}{x}\frac{dx}{dt}.
\]

Insert \(dx/dt=K/(2x)\), and then \(Kt=x^2-x_0^2\):

\[
n=\frac{Kt}{2x^2}=\frac{x^2-x_0^2}{2x^2}
=\frac12\left(1-\frac{x_0^2}{x^2}\right).
\]

Using \(x^2=K(t+t_0)\) in the first form instead gives

\[
n=\frac{t}{2(t+t_0)} .
\]

For \(x_0>0\) this is below 1/2 at every finite time. When \(t\ll t_0\), \(n\approx t/(2t_0)\), which tends to zero: the thickness has hardly changed, while the logarithm of time has changed a great deal. At \(t=t_0\) the slope is 1/4. When \(t\gg t_0\), \(n\approx\tfrac12-t_0/(2t)\), so the slope approaches 1/2 from below.

The approach is slow. Let \(\varepsilon=\tfrac12-n=x_0^2/(2x^2)\) be the remaining deficit. Then

\[
\frac{x}{x_0}=\frac{1}{\sqrt{2\varepsilon}},\qquad
\frac{t}{t_0}=\frac{x^2}{x_0^2}-1=\frac{1}{2\varepsilon}-1 .
\]

A slope of 0.45 requires \(t=9t_0\), and a slope of 0.49 requires \(t=49t_0\).

## From local slope to fitted slope

An experiment yields a slope over a finite range. Write \(u=\ln t\) and \(v=\ln x\). Between two times,

\[
s_{ij}=\frac{v_j-v_i}{u_j-u_i}
=\frac{1}{u_j-u_i}\int_{u_i}^{u_j}n\,du ,
\]

which is an average of numbers below 1/2 and is therefore below 1/2 itself.

An unweighted least-squares line through \(N\) points has slope

\[
s=\frac{\sum_i(u_i-\bar u)(v_i-\bar v)}{\sum_i(u_i-\bar u)^2}.
\]

To relate it to the pair slopes, expand the sum over all pairs:

\[
\sum_{i<j}(u_j-u_i)(v_j-v_i)
=N\sum_i u_iv_i-\sum_i u_i\sum_j v_j
=N\sum_i(u_i-\bar u)(v_i-\bar v).
\]

The same identity with \(v\) replaced by \(u\) treats the denominator. The factors \(N\) cancel, and with \(v_j-v_i=s_{ij}(u_j-u_i)\),

\[
s=\frac{\sum_{i<j}(u_j-u_i)^2s_{ij}}{\sum_{i<j}(u_j-u_i)^2}.
\]

The fitted slope is an average of pair slopes with positive weights. For noise-free data from this law it must lie below 1/2, whatever times are chosen.

## The numbers

The example takes \(K=5.0\ \mathrm{nm^2/s}\), a rough value for Pd\(_2\)Si near 523 K, and a chosen initial layer \(x_0=20\) nm. Then

\[
t_0=\frac{(20\ \mathrm{nm})^2}{5.0\ \mathrm{nm^2/s}}=80\ \mathrm{s}.
\]

At 60 s, \(x^2=400+5\times60=700\ \mathrm{nm^2}\), so \(x=26.5\) nm and \(n=60/[2(60+80)]=0.214\). The other rows follow in the same way.

| \(t\) (s) | \(x\) (nm) | \(x^2\) (nm²) | \(n\) |
|---:|---:|---:|---:|
| 60 | 26.5 | 700 | 0.214 |
| 120 | 31.6 | 1000 | 0.300 |
| 240 | 40.0 | 1600 | 0.375 |
| 480 | 52.9 | 2800 | 0.429 |
| 960 | 72.1 | 5200 | 0.462 |
| 1920 | 100.0 | 10000 | 0.480 |

The fitted 0.388 is a blend of these slopes. It is not an exponent that the layer obeys throughout the anneal. The slopes between successive samples show this: they rise from 0.257 for the first pair to 0.472 for the last, whereas a power law would give the same value each time.

The high \(R^2\) does not settle the matter. It compares the scatter about the line with the total variation of \(\ln x\), which is large here. A better question is whether the misfit exceeds the measurement error. If each thickness had an independent relative standard error of 2%, the systematic misfit of the power law alone would contribute 33.1 to \(\chi^2\). With six points and two fitted parameters, noise about a correct model would contribute 4 on average. At that precision these six samples would speak against the power law that the log-log plot appears to support.

## A repair that fails and one that works

It is tempting to remove the initial layer by plotting \(x-x_0\). For the same parabolic law,

\[
\frac{d\ln(x-x_0)}{d\ln t}
=\frac{t}{x-x_0}\frac{K}{2x}
=\frac{(x-x_0)(x+x_0)}{2x(x-x_0)}
=\frac12\left(1+\frac{x_0}{x}\right).
\]

This lies above 1/2. It starts near 1, because the first increment is linear in time, \(x-x_0\approx Kt/(2x_0)\). In the example the fitted slope of \(x-x_0\) is 0.725. One set of parabolic data thus gives 0.388 or 0.725, depending on how the initial layer is handled. The subtraction fails because the layer adds to the square of the thickness: \(x^2-x_0^2=Kt\).

The suitable plot is \(x^2\) against \(t\). The law predicts a straight line with slope \(K\) and intercept \(x_0^2\), and neither has to be known beforehand. The first and last rows of the table give

\[
K=\frac{10000-700}{1920-60}=5.0\ \mathrm{nm^2/s},
\qquad
x_0^2=700-5.0\times60=400\ \mathrm{nm^2}.
\]

Real data need suitable weights. Since \(\delta(x^2)=2x\,\delta x\), a 2% error in \(x\) is a 4% error in \(x^2\): 28 nm² at 60 s, but 400 nm² at 1920 s, as large as the intercept itself. The short anneals therefore carry most of the information about \(x_0\). A fit with each point weighted by the inverse square of its error gives \(x_0\) a standard error of 0.68 nm for these six times.

## A low slope is not proof either

The refutation must not be turned into the opposite error. Suppose the layer starts from zero, but the rate coefficient falls as \(K(t)=Ct^{-q}\), with \(0<q<1\). Then

\[
x^2=\int_0^t C\,t'^{-q}\,dt'=\frac{C}{1-q}\,t^{1-q},
\qquad n=\frac{1-q}{2}.
\]

The choice \(q=0.225\) reproduces the fitted slope 0.388, and here it is a true exponent. If the thickness errors are no larger than about 2%, the plot of \(x^2\) against \(t\) separates the two cases. With the rival scaled to reach the same 100 nm at 1920 s, its mean \(d(x^2)/dt\) falls from 8.08 nm²/s in the first interval between samples to 4.33 nm²/s in the last. The initial-layer law gives 5.0 nm²/s in every interval.

The two causes may also act together. Keep \(x_0=20\) nm and let \(K\) fall linearly by 20% during the 1920 s. The mean of \(K\) is then 90% of its initial value, and its final value is 4.0 nm²/s. At the end,

\[
x^2=400+0.9\times5.0\times1920=9040\ \mathrm{nm^2},
\qquad
n=\frac{4.0\times1920}{2\times9040}=0.425 ,
\]

instead of 0.480. The fitted slope changes less, from 0.388 to 0.374. A slope that stays well below 1/2 even when \(t\gg t_0\) is therefore a reason to look for a changing \(K\), because the deficit due to an initial layer is then small.

## When the interface reaction is not fast

The bound \(n<1/2\) was derived for fast interface reactions, and a slow reaction can break it. Suppose that the reaction at the far interface needs a concentration excess \(c_i\) there and consumes atoms at the rate \(J=k_sc_i\). The difference left to drive diffusion is \(\Delta c-c_i\), so

\[
J=\frac{D(\Delta c-J/k_s)}{x}
\quad\Rightarrow\quad
J\left(x+\frac{D}{k_s}\right)=D\,\Delta c .
\]

With \(A=2D/k_s\), the growth rate becomes

\[
\frac{dx}{dt}=\frac{K}{2x+A},\qquad
x^2+Ax=x_0^2+Ax_0+Kt .
\]

The local slope follows by inserting \(Kt\) from the second equation:

\[
n=\frac{Kt}{x(2x+A)}
=\frac{x^2+Ax-x_0^2-Ax_0}{x(2x+A)} .
\]

For \(x_0=0\) this is \((x+A)/(2x+A)\), which is above 1/2. At late times a slow interface reaction thus raises the slope, while an initial layer lowers it. The two effects balance at \(n=1/2\), where

\[
2x^2+2Ax-2x_0^2-2Ax_0=2x^2+Ax
\quad\Rightarrow\quad
x=2x_0+\frac{2x_0^2}{A}.
\]

Beyond this thickness the slope exceeds 1/2. When \(x\) is much larger than both this crossing thickness and \(A\), the slope returns to 1/2 from above, as \(n\approx\tfrac12+A/(4x)\).

With \(A=5\) nm and the same \(K\) and \(x_0\), the crossing would come at \(40+800/5=200\) nm, outside the data. The fitted slope is still 0.388 to three digits. This does not mean that the reaction has no effect on the curve. At very short times it lowers the slope, from \(Kt/(2x_0^2)\) to \(Kt/[x_0(2x_0+A)]\), and at long times it raises it. In the example, \(x^2+5x=500+5t\) (in nm and s) gives \(x=25.9\) nm at 60 s and 98.0 nm at 1920 s. The local slope therefore falls from 0.214 to 0.204 at 60 s and rises from 0.480 to 0.487 at 1920 s. The fitted slope is an average of local slopes with positive weights, so these opposite changes largely cancel in it for the chosen times. A fitted exponent can thus be blind to a change in the rate law. The plot of \(x^2\) against \(t\) has a similar limit. With 2% errors, the weighted line through these \(A=5\) nm thicknesses has a misfit of only 0.2 in \(\chi^2\), yet it returns \(x_0=19.5\) nm and \(K=4.75\ \mathrm{nm^2/s}\); for \(A=20\) nm the misfit is 2.8, with \(x_0=18.6\) nm and \(K=4.09\ \mathrm{nm^2/s}\). The linear 20% fall of \(K\) considered above also passes, with a misfit of 1.9. At this precision a straight line does not prove that the interfaces are fast or that \(K\) is constant.

## The palladium case

Pd\(_2\)Si forms on silicon at moderate temperatures, and the example assumes that its growth is diffusion-limited. The chosen \(K\), equal to \(5\times10^{-14}\ \mathrm{cm^2/s}\), and the activation energy of 1.4 eV used below are rough. The 20 nm initial layer is thick for reaction during deposition alone; here it stands for an earlier short anneal plus heating. The size matters, because \(t_0\) varies as \(x_0^2\). A 5 nm layer would give \(t_0=5\) s and already \(n=60/(2\times65)=0.46\) at 60 s. Real polycrystalline films may also break the assumption of constant \(K\) if their grains grow; the example above shows how far the slopes would move if \(K\) fell linearly by 20% during the 1920 s. An early fall of the same size would move them by different amounts.

The finite metal supply limits how closely the slope can approach 1/2. As inputs, the model takes lattice constants of 0.389 nm for cubic Pd, with four atoms per cell, and \(a=0.650\) nm, \(c=0.344\) nm for hexagonal Pd\(_2\)Si, with six Pd atoms per cell. These inputs are rough and should be trusted to two figures only; the thicknesses and times below are those of the model. For equal area and equal number of Pd atoms, the thickness ratio of silicide to metal is

\[
\frac{(\sqrt3/2)\,a^2c/6}{(0.389\ \mathrm{nm})^3/4}\approx1.43 .
\]

An original 80 nm Pd film, counting the metal already in the initial layer, can therefore form about 114 nm of silicide. The parabolic law reaches this after about 2520 s, when \(n=0.485\). A slope of 0.49 would need 3920 s and 141 nm, more than the film can supply. Waiting for the exponent to reach one half is not a practical test for this film. The same limit bears on the interface reaction: for the slope to reach 1/2 before the metal is gone, \(A\) would have to be at least about \(2x_0^2/(114\ \mathrm{nm}-2x_0)=800/74\approx11\) nm.

Heating creates an initial layer even on a bare sample if the clock starts on arrival at 523 K. Since \(d(x^2)/dt=K(T)\) holds at each temperature, growth during heating equals growth for a time \(t_h=\int K(T)\,dt/K(523\ \mathrm K)\) at the final temperature. For heating from 300 K at 1 K/s, with \(K\propto e^{-E/k_BT}\) and \(E=1.4\) eV, the integral gives \(t_h=15.8\) s. The layer is then \(\sqrt{5.0\times15.8}=8.9\) nm thick, and the slope at 60 s is \(60/[2(60+15.8)]=0.40\). These values assume \(A=0\), which is least safe for so thin a layer. With a temperature-independent \(A\), \(x^2+Ax=Kt_h\) gives 6.8 nm and a slope of 0.45 at 60 s for \(A=5\) nm, and 5.0 nm and 0.50 for \(A=11\) nm.

Temperature errors matter too. If the last sample alone were 2 K too hot, its \(K\) would be 12.6% higher and the fitted slope would rise from 0.388 to 0.399.

## Atoms stored in the layer

The linear concentration profile neglects the atoms needed to fill the growing layer. Let \(z\) run from the metal side to the reacting interface, let \(w\) be the concentration excess divided by \(\Delta c\), and let \(S=\Omega\Delta c\). Then \(w_t=Dw_{zz}\), with \(w(0)=1\), \(w(x)=0\) and \(\dot x=-SDw_z(x)\). For small \(S\), write \(w=1-z/x+g\). To leading order,

\[
Dg_{zz}=\frac{\partial}{\partial t}\left(1-\frac zx\right)=\frac{z\dot x}{x^2},
\qquad
g=\frac{\dot x\,(z^3-x^2z)}{6Dx^2},
\]

where \(g\) vanishes at both ends. Its gradient at \(z=x\) is \(\dot x/(3D)\), so

\[
\dot x=\frac{SD}{x}-\frac{S\dot x}{3}
\quad\Rightarrow\quad
\dot x=\frac{SD}{x(1+S/3)} .
\]

Storage lowers \(K\) but leaves the rate proportional to \(1/x\) at this order. For a chosen \(S=0.02\), a numerical solution of the full moving-boundary equation, started from \(x_0=20\) nm with a linear profile, gives a mean \(K\) over 1920 s that is 0.66% below the steady-flux value, in agreement with this estimate. In this model, then, the missing exponent is not a sign that the diffusion picture has failed. The slope of 0.388 comes from 400 nm² that were already present when the clock started.

## Computed values

```
Parabolic constant K (rough): 5.0 nm^2/s
Initial layer x0 (chosen): 20.0 nm
Temperature: 523 K
Activation energy (rough): 1.4 eV
Crossover time t0: 80.0 s
t (s) | x (nm) | x^2 (nm^2) | local slope n
60 | 26.5 | 700 | 0.214
120 | 31.6 | 1000 | 0.300
240 | 40.0 | 1600 | 0.375
480 | 52.9 | 2800 | 0.429
960 | 72.1 | 5200 | 0.462
1920 | 100.0 | 10000 | 0.480
Successive pair slopes: 0.257 0.339 0.404 0.447 0.472
Fitted log-log slope: 0.388
R^2 of log-log fit: 0.990
Fitted slope of x - x0: 0.725
K from x^2 against t: 5.000 nm^2/s
Intercept of x^2 against t: 400.0 nm^2
x0 from intercept: 20.00 nm
Assumed thickness error: 2 %
Standard error of x0: 0.68 nm
Power-law chi^2 (noise-free data): 33.1
Power-law degrees of freedom: 4
Slope 0.45 reached at: 720 s, 63.2 nm
Slope 0.49 reached at: 3920 s, 141.4 nm
Rival exponent q: 0.225
Rival d(x^2)/dt, first interval: 8.08 nm^2/s
Rival d(x^2)/dt, last interval: 4.33 nm^2/s
Lattice a of Pd (rough): 0.389 nm
Lattice a, c of Pd2Si (rough): 0.650, 0.344 nm
Pd2Si thickness per Pd thickness: 1.426
Original Pd film: 80 nm
Final silicide thickness: 114.0 nm
Time when Pd is used up: 2521 s
Local slope when Pd is used up: 0.485
A for slope 1/2 at Pd exhaustion: 10.8 nm
Fitted slope with A = 5 nm: 0.388
Heating rate: 1.0 K/s
Equivalent heating time, integral: 15.8 s
Equivalent heating time, estimate: 16.8 s
Layer grown in heating from bare start: 8.9 nm
Rise of K for 2 K too hot: 12.6 %
Fitted slope, last sample 2 K hot: 0.399
Fitted slope, K falling by 20 %: 0.374
Last local slope, K falling by 20 %: 0.425
Stored fraction Omega*Delta_c (chosen): 0.02
Drop of K from storage: 0.66 %
```
